# Concavity of the constrained-DFT functional for an electron on an oxide defect: test program

```python
# Result under test: W(V) = min over states of { E + V (N - N_c) } is concave in V.
# If a minimiser has N = N_c, that V maximises W and W equals the constrained energy.
# If N jumps past N_c, the maximum is a kink and lies below the constrained energy.
# V: constraint potential (eV, negative attracts); N: electrons in the defect region;
# N_c: target; K: self-repulsion E = <h> + K N^2/2; E_R: lattice relaxation energy;
# lam = V + K N: total potential felt in the region; chi0: dN/dlam at frozen potential.
# Model: one excess electron, silicon box + oxide with a trap, 1D effective mass.
# The 0.05 nm grid puts the trap level about 0.02 eV below its continuum value;
# energies and potentials that depend on that level carry a similar error.
# A second test uses a real Kohn-Sham functional (SiO molecule, LDA).
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.sparse.linalg import LinearOperator, cg
from pyscf import dft, gto

# ---------- silicon / oxide / trap model (eV, nm) ----------
h2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
dx, box, t_ox = 0.05, 6.0, 2.5
m_si, m_ox, barrier = 0.92, 0.50, 3.1
x_trap, width, depth, half_region = 1.0, 0.4, 4.2, 0.5
K, E_R = 1.0, 1.0


def build(length):
    n_si, n_ox = round(length / dx), round(t_ox / dx)
    x = (np.arange(n_si + n_ox) - n_si + 0.5) * dx
    inv_mass = np.where(np.arange(n_si + n_ox + 1) < n_si, 1 / m_si, 1 / m_ox)
    inv_mass[n_si] = 0.5 * (1 / m_si + 1 / m_ox)
    hop = h2m * inv_mass / dx**2
    pot = np.where(x > 0, barrier, 0.0) - depth * (abs(x - x_trap) < width / 2)
    region = (abs(x - x_trap) < half_region).astype(float)
    return hop[:-1] + hop[1:] + pot, -hop[1:-1], region


main = build(box)
diag, off, region = main
n_si = round(box / dx)


def ground(lam, system=main):
    d, o, r = system
    e, v = eigh_tridiagonal(d + lam * r, o, select='i', select_range=(0, 0))
    return e[0], float(r @ v[:, 0]**2)


def internal_energy(lam, k):
    e, n = ground(lam)
    return e - lam * n + 0.5 * k * n**2


def chi0_sum(lam):
    e, v = eigh_tridiagonal(diag + lam * region, off)
    m = (v[:, 0] * region) @ v
    return 2 * np.sum(m[1:]**2 / (e[0] - e[1:]))


# Isolated trap: oxide alone; its region population is the target.
e_iso, v_iso = eigh_tridiagonal(diag[n_si:], off[n_si:], select='i',
                                select_range=(0, 0))
trap = np.concatenate([np.zeros(n_si), v_iso[:, 0]])
N_c = float(region @ trap**2)


def scf(V):
    """Fixed nuclei: self-consistent lam and population at V."""
    lam = brentq(lambda l: l - K * ground(l)[1] - V, V - 1e-9, V + K + 1e-9,
                 xtol=1e-13)
    return lam, ground(lam)[1]


def W_fixed(V):
    lam, n = scf(V)
    return internal_energy(lam, K) + V * (n - N_c)


lam_half = brentq(lambda l: ground(l)[1] - 0.5, -3, 2, xtol=1e-14)
lam_c = brentq(lambda l: ground(l)[1] - N_c, -3, lam_half, xtol=1e-14)
V_root = lam_c - K * N_c
best = minimize_scalar(lambda V: -W_fixed(V), bounds=(-4, 2), method='bounded',
                       options={'xatol': 1e-9})
V_max, W_max = best.x, -best.fun
assert abs(V_max - V_root) < 1e-5
assert abs(scf(V_max)[1] - N_c) < 1e-5

V_grid = np.linspace(-3, 1, 41)
W_grid = np.array([W_fixed(V) for V in V_grid])
N_grid = np.array([scf(V)[1] for V in V_grid])
assert np.all(np.diff(W_grid, 2) < 1e-10)
assert np.all(np.diff(N_grid) < 1e-9)
assert np.all(W_grid <= W_max + 1e-10)

# ---------- direct minimisation over wavefunctions, no eigenvalue condition ----------
H = np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)
levels, modes = eigh(H)
scale = 1 / np.sqrt(levels - levels[0] + 0.2)
T = modes * scale
silicon = modes[:, 0]


def to_y(psi):
    return (modes.T @ psi) / scale


def direct_W(V, relax):
    """Lowest E + V(N - N_c); q is an explicit lattice coordinate."""
    def fun(z):
        psi, q = T @ z[:-1], z[-1]
        norm = psi @ psi
        n = region @ psi**2 / norm
        hpsi = H @ psi
        e = psi @ hpsi / norm
        val = e + 0.5 * K * n**2 + V * (n - N_c) + relax * (q * q - 2 * q * n)
        c = K * n + V - 2 * relax * q
        g = 2 / norm * (hpsi - e * psi + c * (region * psi - n * psi))
        return val, np.append(T.T @ g, 2 * relax * (q - n))
    starts = [(silicon, 0.0), (trap, 1.0), (silicon + trap, 0.5),
              (silicon - trap, 0.5)]
    return min(minimize(fun, np.append(to_y(p), q), jac=True, method='BFGS',
                        options={'gtol': 1e-8, 'maxiter': 3000}).fun
               for p, q in starts)


def direct_constrained(target, k):
    """Lowest E among states whose region population equals target exactly."""
    def fun(y):
        raw = T @ y
        a = raw * region
        b = raw - a
        na, nb = np.linalg.norm(a), np.linalg.norm(b)
        ua, ub = a / na, b / nb
        ca, cb = np.sqrt(target), np.sqrt(1 - target)
        psi = ca * ua + cb * ub
        hpsi = H @ psi
        ga = 2 * hpsi * region
        gb = 2 * hpsi - ga
        g = ca / na * (ga - ua * (ua @ ga)) + cb / nb * (gb - ub * (ub @ gb))
        return psi @ hpsi + 0.5 * k * target**2, T.T @ g
    s2 = min(1.0, target / N_c)
    return min(minimize(fun, to_y(np.sqrt(s2) * trap
                                  + sign * np.sqrt(1 - s2) * silicon),
                        jac=True, method='BFGS',
                        options={'gtol': 1e-8, 'maxiter': 3000}).fun
               for sign in (1, -1))


V_half = lam_half - 0.5 * K
for V in (V_max, V_half, -0.2):
    assert abs(direct_W(V, 0.0) - W_fixed(V)) < 5e-6
E_c = direct_constrained(N_c, K)
assert abs(E_c - W_max) < 5e-6

# ---------- curvature: response formula against finite differences ----------
curv = {}
for name, V in (('max', V_max), ('half', V_half)):
    chi0 = chi0_sum(scf(V)[0])
    coupled = chi0 / (1 - K * chi0)
    step = 2e-5
    numeric = (scf(V + step)[1] - scf(V - step)[1]) / (2 * step)
    assert abs(numeric / coupled - 1) < 2e-3
    assert coupled < 0
    curv[name] = (chi0, coupled)
newton_frozen = V_half + (N_c - 0.5) / curv['half'][0]
newton_coupled = V_half + (N_c - 0.5) / curv['half'][1]

# ---------- relaxing nuclei: effective K is negative ----------
K_eff = K - 2 * E_R


def branch(V, on_trap):
    lo, hi = ((V + K_eff - 1e-9, lam_half - 0.05) if on_trap
              else (lam_half + 0.05, V + 1e-9))
    lam = brentq(lambda l: l - K_eff * ground(l)[1] - V, lo, hi, xtol=1e-13)
    n = ground(lam)[1]
    return internal_energy(lam, K_eff) + V * n, n


def W_relaxed(V, target):
    return min(branch(V, True)[0], branch(V, False)[0]) - V * target


V_kink = brentq(lambda V: branch(V, True)[0] - branch(V, False)[0],
                lam_half + 0.2, lam_half + 0.8, xtol=1e-13)
N_trap, N_sil = branch(V_kink, True)[1], branch(V_kink, False)[1]
for V in (V_kink - 0.1, V_kink + 0.1):
    assert abs(direct_W(V, E_R) - W_relaxed(V, N_c)) < 5e-6
near = V_kink + np.linspace(-0.2, 0.2, 21)
W_near = np.array([W_relaxed(V, 0.5) for V in near])
W_kink = W_relaxed(V_kink, 0.5)
assert np.all(np.diff(W_near, 2) < 1e-10)
assert np.all(W_near <= W_kink + 1e-10)
E_half = direct_constrained(0.5, K_eff)
assert abs(E_half - internal_energy(lam_half, K_eff)) < 5e-6
gap = E_half - W_kink
assert gap > 0.01
# The self-consistent branch between the two minima is convex.
d = 1e-6
n_p, n_m = ground(lam_half + d)[1], ground(lam_half - d)[1]
unstable = (n_p - n_m) / (2 * d - K_eff * (n_p - n_m))
chi_h = chi0_sum(lam_half)
assert unstable > 0
assert abs(unstable / (chi_h / (1 - K_eff * chi_h)) - 1) < 1e-3

# ---------- size of neglected effects ----------
pair = eigh_tridiagonal(diag + lam_half * region, off, eigvals_only=True,
                        select='i', select_range=(0, 1))
splitting = pair[1] - pair[0]
kT = sc.k * 300 / sc.e
eps_si, eps_ox = 11.7, 3.9
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
image = coulomb / (4 * eps_ox * x_trap) * (eps_si - eps_ox) / (eps_si + eps_ox)
long_box = build(2 * box)
lam_long = brentq(lambda l: ground(l, long_box)[1] - N_c, -3, lam_half - 1e-5,
                  xtol=1e-13)
V_long = lam_long - K * N_c
field = abs(V_max) / x_trap * 10      # 1 V/nm = 10 MV/cm
breakdown = 10.0                      # MV/cm, rough

# ---------- real Kohn-Sham functional: SiO molecule, Loewdin population of Si ----------
hartree = sc.physical_constants['Hartree energy in eV'][0]
bond = 1.51
mol = gto.M(atom=f'Si 0 0 0; O 0 0 {bond}', basis='6-31g', verbose=0)
mf = dft.RKS(mol)
mf.xc, mf.chkfile = 'lda,vwn', None
mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-6, 100
mf.grids.level = 1
mf.grids.build()
h_bare = mf.get_hcore()
s_val, s_vec = eigh(mol.intor('int1e_ovlp'))
s_half = (s_vec * np.sqrt(s_val)) @ s_vec.T
first, last = mol.aoslice_by_atom()[0, 2:4]
weight = s_half[:, first:last] @ s_half[first:last, :]
density = None


def kohn_sham(V):
    """Energy including V*N (hartree) and Si population."""
    global density
    mf.get_hcore = lambda *args: h_bare + V * weight
    energy = mf.kernel(dm0=density)
    assert mf.converged
    density = np.asarray(mf.make_rdm1())
    return energy, float(np.sum(weight * density))


dV = 0.005
V_ks = [-0.1, -dV, dV, 0.1, 0.0]
ks = {V: kohn_sham(V) for V in V_ks}
slope = (ks[dV][0] - ks[-dV][0]) / (2 * dV)
assert abs(slope - ks[0.0][1]) < 2e-3
for V in V_ks:
    for U in V_ks:
        assert ks[U][0] <= ks[V][0] + (U - V) * ks[V][1] + 1e-7
curv_ks = (ks[dV][1] - ks[-dV][1]) / (2 * dV)

occ = mf.mo_occ > 0
C_o, C_v = mf.mo_coeff[:, occ], mf.mo_coeff[:, ~occ]
gaps = mf.mo_energy[~occ][:, None] - mf.mo_energy[occ][None, :]
w_vo = C_v.T @ weight @ C_o


def hessian(vec):
    X = np.asarray(vec).reshape(gaps.shape)
    dm1 = 2 * C_v @ X @ C_o.T
    dm1 = dm1 + dm1.T
    s = 1e-3 / abs(dm1).max()
    v1 = (np.asarray(mf.get_veff(mol, density + s * dm1))
          - np.asarray(mf.get_veff(mol, density - s * dm1))) / (2 * s)
    return (gaps * X + C_v.T @ v1 @ C_o).ravel()


size = gaps.size
A = LinearOperator((size, size), matvec=hessian, dtype=float)
P = LinearOperator((size, size), dtype=float,
                   matvec=lambda r: np.asarray(r).ravel() / gaps.ravel())
rotation, info = cg(A, -w_vo.ravel(), M=P)
assert info == 0
curv_coupled = 4 * w_vo.ravel() @ rotation
curv_frozen = -4 * np.sum(w_vo**2 / gaps)
assert curv_coupled < 0
assert abs(curv_ks / curv_coupled - 1) < 0.01

# ---------- output ----------
print(f'silicon box, oxide thickness: {box:.1f}, {t_ox:.1f} nm')
print(f'masses Si, oxide: {m_si:.2f}, {m_ox:.2f} m_e; barrier {barrier:.1f} eV')
print(f'trap distance, width: {x_trap:.1f}, {width:.1f} nm; depth {depth:.1f} eV')
print(f'defect region: {x_trap-half_region:.1f} to {x_trap+half_region:.1f} nm')
print(f'K = {K:.1f} eV, E_R = {E_R:.1f} eV, K_eff = {K_eff:.1f} eV')
print(f'silicon ground level: {levels[0]:.4f} eV')
print(f'isolated trap level: {e_iso[0]:.4f} eV')
print(f'target N_c (isolated trap population): {N_c:.5f}')
print(f'population at V = 0, fixed nuclei: {scf(0.0)[1]:.2e}')
print('FIXED NUCLEI')
for shift in (-0.4, -0.2, 0.0, 0.2, 0.4):
    V = V_max + shift
    print(f'  V = {V:.4f} eV: N = {scf(V)[1]:.5f}, W = {W_fixed(V):.5f} eV')
print(f'V from maximisation: {V_max:.5f} eV')
print(f'V from constraint root: {V_root:.5f} eV')
print(f'maximum of W: {W_max:.6f} eV')
print(f'direct constrained energy: {E_c:.6f} eV')
print(f'lam at target: {lam_c:.5f} eV; at half transfer: {lam_half:.5f} eV')
print(f'curvature at maximum, frozen: {curv["max"][0]:.4g} per eV')
print(f'curvature at maximum, coupled: {curv["max"][1]:.4f} per eV')
print(f'V at half transfer: {V_half:.5f} eV')
print(f'curvature at half, frozen: {curv["half"][0]:.4g} per eV')
print(f'curvature at half, coupled: {curv["half"][1]:.5f} per eV')
print(f'Newton V from half, frozen: {newton_frozen:.5f} eV')
print(f'Newton V from half, coupled: {newton_coupled:.5f} eV')
print('RELAXING NUCLEI')
print(f'kink at V = {V_kink:.5f} eV')
print(f'population on trap side of kink: {N_trap:.5f}')
print(f'population on silicon side of kink: {N_sil:.2e}')
print(f'target 0.5: maximum of W = {W_kink:.5f} eV')
print(f'target 0.5: constrained energy = {E_half:.5f} eV')
print(f'target 0.5: gap = {gap:.5f} eV')
print(f'curvature of unstable branch at N = 0.5: {unstable:.5f} per eV')
print('NEGLECTED EFFECTS')
print(f'tunnel splitting at half transfer: {splitting*1e3:.4f} meV')
print(f'kT at 300 K: {kT*1e3:.2f} meV')
print(f'silicon subband spacing: {(levels[1]-levels[0])*1e3:.2f} meV')
print(f'lowering of trap by image charge in silicon: {image*1e3:.1f} meV')
print(f'V change for {2*box:.0f} nm box: {(V_long-V_max)*1e3:.3f} meV')
print(f'field equivalent of V: {field:.2f} MV/cm')
print(f'rough breakdown field: {breakdown:.0f} MV/cm')
print('SiO MOLECULE, LDA/6-31G')
print(f'bond length: {bond:.2f} angstrom')
for V in sorted(V_ks):
    print(f'  V = {V*hartree:.4f} eV: Si population = {ks[V][1]:.5f}')
print(f'slope of W + V N_c at V = 0: {slope:.5f} electrons')
print(f'curvature, separate SCF runs: {curv_ks/hartree:.5f} per eV')
print(f'curvature, coupled response: {curv_coupled/hartree:.5f} per eV')
print(f'curvature, frozen potential: {curv_frozen/hartree:.5f} per eV')
print('verified')
```

Running it gives:

```
silicon box, oxide thickness: 6.0, 2.5 nm
masses Si, oxide: 0.92, 0.50 m_e; barrier 3.1 eV
trap distance, width: 1.0, 0.4 nm; depth 4.2 eV
defect region: 0.5 to 1.5 nm
K = 1.0 eV, E_R = 1.0 eV, K_eff = -1.0 eV
silicon ground level: 0.0110 eV
isolated trap level: 0.4605 eV
target N_c (isolated trap population): 0.99511
population at V = 0, fixed nuclei: 2.24e-07
FIXED NUCLEI
  V = -1.8544 eV: N = 0.99625, W = 0.95505 eV
  V = -1.6544 eV: N = 0.99600, W = 0.95525 eV
  V = -1.4544 eV: N = 0.99511, W = 0.95539 eV
  V = -1.2544 eV: N = 0.80262, W = 0.93679 eV
  V = -1.0544 eV: N = 0.60281, W = 0.87831 eV
V from maximisation: -1.45442 eV
V from constraint root: -1.45442 eV
maximum of W: 0.955394 eV
direct constrained energy: 0.955394 eV
lam at target: -0.45931 eV; at half transfer: -0.45153 eV
curvature at maximum, frozen: -0.1304 per eV
curvature at maximum, coupled: -0.1154 per eV
V at half transfer: -0.95153 eV
curvature at half, frozen: -1451 per eV
curvature at half, coupled: -0.99931 per eV
Newton V from half, frozen: -0.95187 eV
Newton V from half, coupled: -1.44698 eV
RELAXING NUCLEI
kink at V = 0.04649 eV
population on trap side of kink: 0.99636
population on silicon side of kink: 1.98e-07
target 0.5: maximum of W = -0.01229 eV
target 0.5: constrained energy = 0.11155 eV
target 0.5: gap = 0.12384 eV
curvature of unstable branch at N = 0.5: 1.00069 per eV
NEGLECTED EFFECTS
tunnel splitting at half transfer: 0.3416 meV
kT at 300 K: 25.85 meV
silicon subband spacing: 32.85 meV
lowering of trap by image charge in silicon: 46.2 meV
V change for 12 nm box: -3.641 meV
field equivalent of V: 14.54 MV/cm
rough breakdown field: 10 MV/cm
SiO MOLECULE, LDA/6-31G
bond length: 1.51 angstrom
  V = -2.7211 eV: Si population = 13.75155
  V = -0.1361 eV: Si population = 13.52773
  V = 0.0000 eV: Si population = 13.51603
  V = 0.1361 eV: Si population = 13.50435
  V = 2.7211 eV: Si population = 13.28577
slope of W + V N_c at V = 0: 13.51603 electrons
curvature, separate SCF runs: -0.08592 per eV
curvature, coupled response: -0.08592 per eV
curvature, frozen potential: -0.29613 per eV
verified
```
